# Terminal Resistance of a Floating Crossbar of Identical Resistors: a numerical check

```python
"""
Result under test: in a floating N by N crossbar of equal resistors R, the
resistance between one row and one column is R_T = R (2N-1) / N^2.
Symbols: V source voltage (selected row at V, selected column at 0);
g[i, j] conductance of the cell joining row i to column j; the selected
cell is [0, 0]; R_s resistance of all paths that avoid the selected cell;
k ratio of high to low cell resistance; contrast = relative drop of the
terminal current when the selected cell goes from R to k R.
The reference side is a nodal solution with every unselected line free.
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def laplacian(g):
    return np.block([[np.diag(g.sum(axis=1)), -g],
                     [-g.T, np.diag(g.sum(axis=0))]])


def solve_array(g, V):
    """Row potentials, column potentials and source current."""
    n = g.shape[0]
    L = laplacian(g)
    free = np.array([q for q in range(2 * n) if q not in (0, n)], dtype=int)
    u = np.zeros(2 * n)
    u[0] = V
    if n > 1:
        u[free] = np.linalg.solve(L[np.ix_(free, free)], -L[free, 0] * V)
    return u[:n], u[n:], L[0] @ u


def solve_wired(n, R, r_wire, V, row, col):
    """Two nodes per crossing; contacts at the first crossing of each line.
    Returns terminal resistance and voltage on the selected cell."""
    a = np.arange(n * n).reshape(n, n)      # nodes on row wires
    b = a + n * n                           # nodes on column wires
    start = np.concatenate([a.ravel(), a[:, :-1].ravel(), b[:-1].ravel()])
    end = np.concatenate([b.ravel(), a[:, 1:].ravel(), b[1:].ravel()])
    g = np.concatenate([np.full(n * n, 1 / R),
                        np.full(2 * n * (n - 1), 1 / r_wire)])
    L = coo_matrix((np.concatenate([g, g, -g, -g]),
                    (np.concatenate([start, end, start, end]),
                     np.concatenate([start, end, end, start]))),
                   shape=(2 * n * n, 2 * n * n)).tocsr()
    source, sink = a[row, 0], b[0, col]
    free = np.setdiff1d(np.arange(2 * n * n), [source, sink])
    u = np.zeros(2 * n * n)
    u[source] = V
    rhs = -(L @ u)[free]
    u[free] = spsolve(L[free][:, free].tocsc(), rhs)
    current = (L @ u)[source]
    return V / current, u[a[row, col]] - u[b[row, col]]


def terminal_formula(n, R):
    return R * (2 * n - 1) / n**2


# Example inputs, rough values for filamentary oxide memory
N, R, k, V = 64, 20e3, 100.0, 0.2
margin = 0.10
oxide_nm = 5.0
rng = np.random.default_rng(7)

# Potentials, terminal resistance, power balance and sneak resistance
for n in (1, 2, 3, 5, 10, 64):
    g = np.full((n, n), 1 / R)
    rows, cols, current = solve_array(g, V)
    assert np.isclose(V / current, terminal_formula(n, R), rtol=1e-10)
    assert np.allclose(rows[1:], V * (n - 1) / (2 * n - 1), atol=1e-12)
    assert np.allclose(cols[1:], V * n / (2 * n - 1), atol=1e-12)
    power = np.sum(g * (rows[:, None] - cols[None, :])**2)
    assert np.isclose(power, V**2 / terminal_formula(n, R), rtol=1e-10)
    if n > 1:
        g[0, 0] = 0.0
        sneak = V / solve_array(g, V)[2]
        assert np.isclose(sneak, R * (2 * n - 1) / (n - 1)**2, rtol=1e-10)

# Sum of g_e R_e over all edges equals 2n-1, also for unequal conductances
for n in (2, 5, 8):
    g = rng.uniform(0.2, 3.0, (n, n))
    P = np.linalg.pinv(laplacian(g))
    d = np.diag(P)
    R_edge = d[:n, None] + d[None, n:] - 2 * P[:n, n:]
    edge_sum = np.sum(g * R_edge)
    assert np.isclose(edge_sum, 2 * n - 1, rtol=1e-9)
    assert np.ptp(g * R_edge) > 1e-3        # the single terms do differ


def network_contrast(n):
    g = np.full((n, n), 1 / R)
    on = solve_array(g, V)[2]
    g[0, 0] = 1 / (k * R)
    return 1 - solve_array(g, V)[2] / on


# Read contrast and largest array, from direct solutions
for n in (2, 7, 64):
    assert np.isclose(network_contrast(n),
                      (1 - 1 / k) * (2 * n - 1) / n**2, rtol=1e-8)
m_scaled = margin / (1 - 1 / k)
N_bound = (1 + np.sqrt(1 - m_scaled)) / m_scaled
N_largest = max(n for n in range(1, 61) if network_contrast(n) >= margin)
assert N_largest == int(np.floor(N_bound))

# Ideal example
uniform = np.full((N, N), 1 / R)
rows, cols, I_total = solve_array(uniform, V)
R_T = V / I_total
without = uniform.copy()
without[0, 0] = 0.0
R_sneak = V / solve_array(without, V)[2]
I_cell = V / R
signal = V / R - V / (k * R)

# Wire resistance: rough resistivity of a narrow copper line
rho, pitch, width, height = 5e-8, 50e-9, 25e-9, 50e-9
r_wire = rho * pitch / (width * height)
R_test, _ = solve_wired(8, R, 1e-3, V, 7, 7)
assert np.isclose(R_test, terminal_formula(8, R), rtol=1e-5)
R_near, V_near = solve_wired(N, R, r_wire, V, 0, 0)
R_far, V_far = solve_wired(N, R, r_wire, V, N - 1, N - 1)
assert R_near > R_T and R_far > R_T and V_far < V_near

# Random stored data (selected cell low), and cell-to-cell spread
samples, sigma = 300, 0.2
I_data, I_spread = [], []
for _ in range(samples):
    g = np.where(rng.random((N, N)) < 0.5, 1 / R, 1 / (k * R))
    g[0, 0] = 1 / R
    I_data.append(solve_array(g, V)[2])
    g = np.exp(sigma * rng.standard_normal((N, N))) / R
    I_spread.append(solve_array(g, V)[2])
I_data, I_spread = np.array(I_data), np.array(I_spread)
assert I_data.std(ddof=1) > signal

# Cell law I = (V0/R) sinh(V/V0), solved by repeated linear solutions
V0 = 0.2
g, previous = uniform.copy(), 0.0
for _ in range(100):
    r, c, I_sinh = solve_array(g, V)
    change = abs(I_sinh - previous) / I_sinh
    if change < 1e-12:
        break
    previous = I_sinh
    x = (r[:, None] - c[None, :]) / V0
    g = np.sinh(x) / x / R
assert change < 1e-10

# Temperature: the positive coefficient is an assumption. Metallic conduction
# is not assured in a 20 kOhm cell, whose resistance may fall on warming.
# The thermal resistance suits a conducting region about 20 nm across;
# filaments 2 to 5 nm across would warm by tens of kelvin.
alpha, T_low, T_high, R_thermal = 1e-3, 25.0, 85.0, 1e6
R_hot = V / solve_array(uniform / (1 + alpha * (T_high - T_low)), V)[2]
heating = R_thermal * V**2 / R
field = V / (oxide_nm * 1e-7) / 1e6


def percent(x):
    return 100 * (x / R_T - 1)


print(f"Array size N: {N}")
print(f"Cell resistance R, low state: {R/1e3:.1f} kOhm")
print(f"High/low resistance ratio k: {k:.0f}")
print(f"Read voltage V: {V:.2f} V")
print(f"Terminal resistance R_T: {R_T/1e3:.4f} kOhm")
print(f"Large-N estimate 2R/N: {2*R/N/1e3:.4f} kOhm")
print(f"Sneak resistance R_s: {R_sneak/1e3:.4f} kOhm")
print(f"Unselected column potential: {cols[1]:.5f} V")
print(f"Unselected row potential: {rows[1]:.5f} V")
print(f"Half-selected cell voltage: {V-cols[1]:.5f} V")
print(f"Unselected cell voltage: {cols[1]-rows[1]:.5f} V")
print(f"Terminal current: {I_total*1e6:.2f} uA")
print(f"Selected cell current: {I_cell*1e6:.2f} uA")
print(f"Sneak current: {(I_total-I_cell)*1e6:.2f} uA")
print(f"Selected share of current: {100*I_cell/I_total:.3f} %")
print(f"Read contrast at N={N}: {100*network_contrast(N):.3f} %")
print(f"Required contrast m: {100*margin:.0f} %")
print(f"Bound on N from formula: {N_bound:.3f}")
print(f"Largest N from network scan: {N_largest}")
print(f"Edge sum, random 8 by 8 array: {edge_sum:.6f}")
print("-- effects left out of the ideal model --")
print(f"Wire resistivity: {rho*1e8:.1f} uOhm cm")
print(f"Wire pitch, width, height: {pitch*1e9:.0f}, "
      f"{width*1e9:.0f}, {height*1e9:.0f} nm")
print(f"Wire resistance per crossing: {r_wire:.2f} Ohm")
print(f"R_T with wires, nearest cell: {R_near/1e3:.4f} kOhm "
      f"({percent(R_near):+.1f} %)")
print(f"R_T with wires, farthest cell: {R_far/1e3:.4f} kOhm "
      f"({percent(R_far):+.1f} %)")
print(f"Voltage on nearest selected cell: {V_near:.4f} V")
print(f"Voltage on farthest selected cell: {V_far:.4f} V")
print(f"Random patterns sampled: {samples}")
print(f"Random data, mean current: {I_data.mean()*1e6:.1f} uA")
print(f"Random data, V/mean current: {V/I_data.mean()/1e3:.3f} kOhm "
      f"({percent(V/I_data.mean()):+.0f} %)")
print(f"Random data, current std deviation: "
      f"{I_data.std(ddof=1)*1e6:.1f} uA")
print(f"Read signal, low minus high state: {signal*1e6:.2f} uA")
print(f"Cell spread, sigma of ln(conductance): {sigma:.1f}")
print(f"Cell spread, change of V/mean current: "
      f"{percent(V/I_spread.mean()):+.1f} %")
print(f"Cell spread, current std deviation: "
      f"{I_spread.std(ddof=1)*1e6:.1f} uA")
print(f"Sinh law, voltage scale V0: {V0:.2f} V")
print(f"Sinh law, R_T: {V/I_sinh/1e3:.4f} kOhm "
      f"({percent(V/I_sinh):+.1f} %)")
print(f"Assumed temperature coefficient of R: {alpha:.4f} 1/K")
print(f"R_T at {T_high:.0f} C, R given at {T_low:.0f} C: "
      f"{R_hot/1e3:.4f} kOhm ({percent(R_hot):+.1f} %)")
print(f"Thermal resistance of a cell, wide filament: {R_thermal/1e6:.1f} K/uW")
print(f"Self-heating of selected cell, wide filament: {heating:.1f} K")
print(f"Oxide thickness: {oxide_nm:.1f} nm")
print(f"Mean oxide field, selected cell: {field:.2f} MV/cm")
print("every check passed")
```

Running it gives:

```
Array size N: 64
Cell resistance R, low state: 20.0 kOhm
High/low resistance ratio k: 100
Read voltage V: 0.20 V
Terminal resistance R_T: 0.6201 kOhm
Large-N estimate 2R/N: 0.6250 kOhm
Sneak resistance R_s: 0.6400 kOhm
Unselected column potential: 0.10079 V
Unselected row potential: 0.09921 V
Half-selected cell voltage: 0.09921 V
Unselected cell voltage: 0.00157 V
Terminal current: 322.52 uA
Selected cell current: 10.00 uA
Sneak current: 312.52 uA
Selected share of current: 3.101 %
Read contrast at N=64: 3.070 %
Required contrast m: 10 %
Bound on N from formula: 19.287
Largest N from network scan: 19
Edge sum, random 8 by 8 array: 15.000000
-- effects left out of the ideal model --
Wire resistivity: 5.0 uOhm cm
Wire pitch, width, height: 50, 25, 50 nm
Wire resistance per crossing: 2.00 Ohm
R_T with wires, nearest cell: 0.6998 kOhm (+12.8 %)
R_T with wires, farthest cell: 0.7039 kOhm (+13.5 %)
Voltage on nearest selected cell: 0.2000 V
Voltage on farthest selected cell: 0.1648 V
Random patterns sampled: 300
Random data, mean current: 164.3 uA
Random data, V/mean current: 1.218 kOhm (+96 %)
Random data, current std deviation: 14.4 uA
Read signal, low minus high state: 9.90 uA
Cell spread, sigma of ln(conductance): 0.2
Cell spread, change of V/mean current: -1.9 %
Cell spread, current std deviation: 6.1 uA
Sinh law, voltage scale V0: 0.20 V
Sinh law, R_T: 0.5932 kOhm (-4.3 %)
Assumed temperature coefficient of R: 0.0010 1/K
R_T at 85 C, R given at 25 C: 0.6573 kOhm (+6.0 %)
Thermal resistance of a cell, wide filament: 1.0 K/uW
Self-heating of selected cell, wide filament: 2.0 K
Oxide thickness: 5.0 nm
Mean oxide field, selected cell: 0.40 MV/cm
every check passed
```
